# Ewald Settings for the Bulk Dipolar Anisotropy of a Tetragonal Ferromagnet: verification in Python

```python
"""Bulk dipolar anisotropy of a simple tetragonal ferromagnet by Ewald summation.

Result under test: for equal parallel point moments m on a lattice (a, a, c),
    K = 3 mu0 m^2 S_zz / (16 pi V),   E(theta) = const + K sin^2(theta),
where S_ij = sum over R != 0 of d_i d_j (1/R), summed in growing spheres, and
V = a^2 c.  The Ewald value of S does not depend on the splitting parameter
alpha, and K changes sign once, at c/a = 1 (K > 0, easy c axis, for c/a < 1).
Lengths inside the lattice sums are in units of a; gamma = c/a.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import erfc, zeta

ORIGIN = np.zeros(3)


def lattice_points(steps, radius, shift=ORIGIN):
    """Points of an orthogonal lattice plus shift, inside radius, origin left out."""
    axes = []
    for step, offset in zip(steps, shift):
        n = int(radius / step) + 2
        axes.append(step * np.arange(-n, n + 1) + offset)
    pts = np.stack(np.meshgrid(*axes, indexing="ij"), axis=-1).reshape(-1, 3)
    dist = np.linalg.norm(pts, axis=1)
    return pts[(dist > 1e-9) & (dist <= radius)]


def screened_hessian(points, alpha):
    """Sum over points of the second derivatives of erfc(alpha r)/r."""
    r = np.linalg.norm(points, axis=1)
    gauss = 2 * alpha / np.sqrt(np.pi) * np.exp(-(alpha * r) ** 2)
    b = erfc(alpha * r) / r**3 + gauss / r**2
    c = 3 * erfc(alpha * r) / r**5 + gauss * (2 * alpha**2 + 3 / r**2) / r**2
    return (points * c[:, None]).T @ points - np.eye(3) * b.sum()


def balanced_alpha(gamma):
    return np.sqrt(np.pi) / gamma ** (1 / 3)


def ewald_parts(gamma, alpha=None, shift=ORIGIN, x=6.5):
    """Real, reciprocal, self and spherical G=0 parts, and the point counts."""
    alpha = balanced_alpha(gamma) if alpha is None else alpha
    steps = np.array([1.0, 1.0, gamma])
    real_pts = lattice_points(steps, x / alpha, shift)
    g = lattice_points(2 * np.pi / steps, 2 * alpha * x)
    g2 = (g**2).sum(axis=1)
    weight = np.exp(-g2 / (4 * alpha**2)) / g2 * np.cos(g @ shift)
    real = screened_hessian(real_pts, alpha)
    recip = -4 * np.pi / gamma * (g * weight[:, None]).T @ g
    on_site = np.linalg.norm(shift) < 1e-9
    own = np.eye(3) * (4 * alpha**3 / (3 * np.sqrt(np.pi)) if on_site else 0.0)
    sphere = -np.eye(3) * 4 * np.pi / (3 * gamma)
    return real, recip, own, sphere, len(real_pts), len(g)


def ewald(gamma, alpha=None, shift=ORIGIN, x=6.5):
    return sum(ewald_parts(gamma, alpha, shift, x)[:4])


def split_zz_xx(tensor):
    return tensor[2, 2] - tensor[0, 0]


def direct_energy(gamma, size, direction, flat=1.0, shift=ORIGIN):
    """Half the sum of [1 - 3 (u.r/r)^2]/r^3, averaged smoothly over similar
    spheroids with semi-axes (L, L, flat*L); flat = 1 means spheres."""
    n = int(1.6 * size) + 1
    nz = int(1.6 * size * flat / gamma) + 1
    x = (np.arange(-n, n + 1) + shift[0])[:, None, None]
    y = (np.arange(-n, n + 1) + shift[1])[None, :, None]
    z = (gamma * np.arange(-nz, nz + 1) + shift[2])[None, None, :]
    r2 = x**2 + y**2 + z**2
    weight = np.exp(-((x**2 + y**2 + (z / flat) ** 2) / size**2) ** 4)
    weight[r2 < 1e-12] = 0.0
    r2[r2 < 1e-12] = 1.0
    dot = direction[0] * x + direction[1] * y + direction[2] * z
    return 0.5 * np.sum(weight * (r2 - 3 * dot**2) / r2**2.5)


# In-plane reciprocal vectors of the square layers, for the layer formula.
idx = np.arange(-14, 15)
G_PLANE = 2 * np.pi * np.hypot(*np.meshgrid(idx, idx)).ravel()
G_PLANE = G_PLANE[G_PLANE > 0]
BETA = (zeta(1.5, 0.25) - zeta(1.5, 0.75)) / 4**1.5
LAYER_SUM = 4 * zeta(1.5, 1) * BETA


def layer_formula(gamma):
    return (-LAYER_SUM + 8 * np.pi / (3 * gamma)
            + 4 * np.pi * np.sum(G_PLANE / np.expm1(G_PLANE * gamma)))


def layer_slope(gamma):
    decay = np.exp(-G_PLANE * gamma)
    return (-8 * np.pi / (3 * gamma**2)
            - 4 * np.pi * np.sum(G_PLANE**2 * decay / (1 - decay) ** 2))


# ---- Rough typical inputs for the Fe sublattice of L1_0 FePt
a_nm, c_nm, moment_muB = 0.27, 0.37, 3.0
gamma0 = c_nm / a_nm
mu_B = const.physical_constants["Bohr magneton"][0]
moment = moment_muB * mu_B
a_m = a_nm * 1e-9
volume = a_m**3 * gamma0
magnetization = moment / volume
print(f"inputs (rough): a={a_nm} nm, c={c_nm} nm, m={moment_muB} mu_B")
print(f"c/a = {gamma0:.4f}; cell volume = {volume*1e27:.5f} nm^3")
print(f"magnetization M = {magnetization/1e6:.4f} MA/m")

# ---- Screened kernel against numerical differentiation
probe, alpha_probe = np.array([0.7, -0.4, 0.9]), 1.3


def screened_potential(x, y, z):
    r = mp.sqrt(x * x + y * y + z * z)
    return mp.erfc(alpha_probe * r) / r


kernel = screened_hessian(probe[None, :], alpha_probe)
for i in range(3):
    for j in range(3):
        order = [0, 0, 0]
        order[i] += 1
        order[j] += 1
        exact = mp.diff(screened_potential, tuple(map(float, probe)), tuple(order))
        assert abs(float(exact) - kernel[i, j]) < 1e-6

# ---- Independence of the splitting parameter
print("alpha*a | real zz | reciprocal zz | self | a^3 S_zz")
values = []
for alpha in (1.0, 1.5, 2.0, 3.0, 4.0):
    re, rc, own, sph, _, _ = ewald_parts(gamma0, alpha)
    total = re + rc + own + sph
    values.append(total)
    print(f" {alpha:.1f} | {re[2,2]:.6f} | {rc[2,2]:.6f} | "
          f"{own[2,2]:.6f} | {total[2,2]:.10f}")
spread = np.ptp(np.array(values), axis=0).max()
assert spread < 1e-10
print(f"G=0 sphere term = {sph[2,2]:.6f}; largest spread = {spread:.1e}")

S0 = ewald(gamma0)
assert abs(np.trace(S0)) < 1e-10
assert abs(S0[0, 0] - S0[1, 1]) < 1e-10
assert np.abs(S0 - np.diag(np.diag(S0))).max() < 1e-10
no_surface = np.trace(S0 - sph)
print(f"trace of a^3 S: with sphere term {abs(np.trace(S0)):.1e}, "
      f"without {no_surface:.4f}")

# ---- Direct sums: sphere, and oblate spheroid with its shape term
z_axis = np.array([0.0, 0.0, 1.0])
sphere_sum = -2 * direct_energy(gamma0, 20, z_axis)
assert abs(sphere_sum - S0[2, 2]) < 1e-6
flat = 0.5
ecc = np.sqrt(1 - flat**2)
N_z = (1 - flat / ecc * np.arcsin(ecc)) / ecc**2
oblate_sum = -2 * direct_energy(gamma0, 30, z_axis, flat)
oblate_formula = S0[2, 2] + 4 * np.pi / gamma0 * (1 / 3 - N_z)
assert abs(oblate_sum - oblate_formula) < 1e-5
print(f"direct sum a^3 S_zz, spheres = {sphere_sum:.7f}")
print(f"direct sum, oblate 1:2 = {oblate_sum:.5f}; "
      f"formula = {oblate_formula:.5f}; N_z = {N_z:.5f}")

# ---- Cutoff convergence and work balance
for x in (2.0, 3.0, 4.0, 5.0):
    part = ewald_parts(gamma0, x=x)
    shift_x = sum(part[:4])[2, 2] - S0[2, 2]
    # 300 allows for the number of omitted points and the kernel prefactors
    assert abs(shift_x) < 300 * np.exp(-x * x)
    print(f"cutoff x={x:.0f}: {part[4]} R, {part[5]} G points, "
          f"shift in a^3 S_zz = {shift_x:.1e}")
print(f"balanced alpha*a = {balanced_alpha(gamma0):.4f}")

# ---- Sign change, monotonic fall, layer and chain formulas
scan = np.linspace(0.5, 2.0, 31)
s_scan = np.array([ewald(g)[2, 2] for g in scan])
assert np.all(np.diff(s_scan) < 0)
assert np.all(s_scan[scan < 0.999] > 0) and np.all(s_scan[scan > 1.001] < 0)
assert max(abs(s - layer_formula(g)) for s, g in zip(s_scan, scan)) < 1e-9
root = brentq(lambda g: ewald(g)[2, 2], 0.8, 1.3, xtol=1e-13)
assert abs(root - 1) < 1e-10
h = 1e-4
slope = (ewald(1 + h)[2, 2] - ewald(1 - h)[2, 2]) / (2 * h)
assert abs(slope - layer_slope(1.0)) < 1e-5
g_chain = 0.3
chain = 4 * zeta(3, 1) / g_chain**3 - 4 * np.pi / (3 * g_chain)
s_chain = ewald(g_chain)[2, 2]
assert abs(s_chain / chain - 1) < 1e-6
print("c/a | a^3 S_zz | K/(mu0 M^2)")
for g in (0.8, 0.9, 1.0, 1.1, 1.2, 1.5):
    s = ewald(g)[2, 2]
    s = 0.0 if abs(s) < 1e-10 else s
    print(f" {g:.1f} | {s:.6f} | {3*g*s/(16*np.pi):.6f}")
print(f"zero of S_zz at c/a = {root:.10f}")
print(f"slope d(a^3 S_zz)/d(c/a) at 1 = {slope:.5f}")
print(f"single-layer sum = {LAYER_SUM:.6f}")
print(f"c/a=0.3: Ewald {s_chain:.5f}, chain formula {chain:.5f}")

# ---- A second equal moment at the body centre: zeros at 1, sqrt(2) and between


def centred_split(g):
    centre = np.array([0.5, 0.5, g / 2])
    return split_zz_xx(ewald(g) + ewald(g, shift=centre))


assert abs(centred_split(1.0)) < 1e-10
assert abs(centred_split(np.sqrt(2))) < 1e-10
print(f"body-centred a^3(S_zz-S_xx): c/a=1.2: {centred_split(1.2):.5f}, "
      f"sqrt2: {abs(centred_split(np.sqrt(2))):.0e}")

# ---- Anisotropy constant of the example and the angular law
prefactor = const.mu_0 * moment**2 / (8 * np.pi * volume * a_m**3)
K = 1.5 * prefactor * S0[2, 2]
for theta, phi in ((0.7, 0.3), (1.2, 0.8), (np.pi / 2, 0.5)):
    u = np.array([np.sin(theta) * np.cos(phi),
                  np.sin(theta) * np.sin(phi), np.cos(theta)])
    change = direct_energy(gamma0, 20, u) - direct_energy(gamma0, 20, z_axis)
    assert abs(2 * prefactor * change / (K * np.sin(theta) ** 2) - 1) < 1e-5
print(f"K dipolar = {K/1e6:.4f} MJ/m^3 "
      f"= {K*volume/const.e*1e6:.2f} ueV per cell")

# ---- Size of what the point-dipole model of the Fe sublattice leaves out
D0 = split_zz_xx(S0)
centre = np.array([0.5, 0.5, gamma0 / 2])
S_centre = ewald(gamma0, shift=centre)
centre_direct = -2 * direct_energy(gamma0, 20, z_axis, shift=centre)
assert abs(centre_direct - S_centre[2, 2]) < 1e-6
pt_muB = 0.35
ratio = pt_muB / moment_muB
K_pt = prefactor * ((1 + ratio**2) * D0 + 2 * ratio * split_zz_xx(S_centre))
print(f"with Pt moment {pt_muB} mu_B (rough): K = {K_pt/1e6:.4f} MJ/m^3")

T_use, T_curie, J = 300.0, 750.0, 1.5


def brillouin(y):
    p, q = (2 * J + 1) / (2 * J), 1 / (2 * J)
    return p / np.tanh(p * y) - q / np.tanh(q * y)


m_red = brentq(lambda m: m - brillouin(3 * J / (J + 1) * m * T_curie / T_use),
               0.1, 1.0)
print(f"mean field, {T_use:.0f} K, Curie {T_curie:.0f} K (rough), J={J}: "
      f"m/m0 = {m_red:.4f}")
print(f"K at {T_use:.0f} K (no Pt moment) = {K*m_red**2/1e6:.4f} MJ/m^3")

g_long = 1.01 * gamma0
K_long = 1.5 * prefactor * gamma0 / g_long * ewald(g_long)[2, 2]
print(f"c longer by 1%: K changes by {100*(K_long/K-1):.2f} %")

sigma_nm, delta_nm = 0.04, 0.01
alpha_cloud = a_nm / (2 * sigma_nm)
neighbours = lattice_points((1.0, 1.0, gamma0), 7 / alpha_cloud + 1)
cloud = -split_zz_xx(screened_hessian(neighbours, alpha_cloud))
print(f"Gaussian cloud, sigma={sigma_nm} nm: K changes by {100*cloud/D0:.4f} %")

# Elongated cloud: two half-moments displaced by +-delta along c
gap = np.array([0.0, 0.0, 2 * delta_nm / a_nm])
bare = 3 / gap[2] ** 3
inter = 0.5 * (D0 + split_zz_xx(ewald(gamma0, shift=gap)) - bare)
onsite = 0.5 * (bare - split_zz_xx(screened_hessian(gap[None, :], alpha_cloud)))
print(f"elongation delta={delta_nm} nm, (<z2>-<x2>)/<r2> = "
      f"{100*delta_nm**2/(3*sigma_nm**2+delta_nm**2):.2f} %")
print(f" between sites: K changes by {100*(inter/D0-1):.3f} %")
print(f" on site (classical estimate): {prefactor*onsite/1e6:.4f} MJ/m^3")

K_film = -0.5 * const.mu_0 * magnetization**2
print(f"film shape term (left out of K) = {K_film/1e6:.4f} MJ/m^3")
K_measured = 7e6
print(f"measured crystal anisotropy (rough input) = {K_measured/1e6:.0f} MJ/m^3")
print(f"|K dipolar| / measured = {100*abs(K)/K_measured:.1f} %")
print("OK")
```

Output:

```
inputs (rough): a=0.27 nm, c=0.37 nm, m=3.0 mu_B
c/a = 1.3704; cell volume = 0.02697 nm^3
magnetization M = 1.0315 MA/m
alpha*a | real zz | reciprocal zz | self | a^3 S_zz
 1.0 | -0.460225 | -0.095708 | 0.752253 | -2.8603646107
 1.5 | -0.535916 | -1.806617 | 2.538853 | -2.8603646107
 2.0 | -0.162099 | -5.659603 | 6.018022 | -2.8603646107
 3.0 | -0.001754 | -20.112751 | 20.310825 | -2.8603646107
 4.0 | -0.000002 | -47.947856 | 48.144178 | -2.8603646107
G=0 sphere term = -3.056685; largest spread = 3.6e-13
trace of a^3 S: with sphere term 3.1e-15, without 9.1701
direct sum a^3 S_zz, spheres = -2.8603646
direct sum, oblate 1:2 = -4.63814; formula = -4.63814; N_z = 0.52720
cutoff x=2: 4 R, 6 G points, shift in a^3 S_zz = -1.3e-01
cutoff x=3: 18 R, 20 G points, shift in a^3 S_zz = -7.3e-04
cutoff x=4: 46 R, 40 G points, shift in a^3 S_zz = 3.5e-06
cutoff x=5: 88 R, 98 G points, shift in a^3 S_zz = 6.5e-11
balanced alpha*a = 1.5957
c/a | a^3 S_zz | K/(mu0 M^2)
 0.8 | 3.936896 | 0.187973
 0.9 | 1.546999 | 0.083097
 1.0 | 0.000000 | 0.000000
 1.1 | -1.076362 | -0.070665
 1.2 | -1.873659 | -0.134191
 1.5 | -3.422347 | -0.306384
zero of S_zz at c/a = 1.0000000000
slope d(a^3 S_zz)/d(c/a) at 1 = -12.69033
single-layer sum = 9.033622
c/a=0.3: Ewald 164.11987, chain formula 164.11987
body-centred a^3(S_zz-S_xx): c/a=1.2: 0.04570, sqrt2: 5e-15
K dipolar = -0.3128 MJ/m^3 = -52.66 ueV per cell
with Pt moment 0.35 mu_B (rough): K = -0.2433 MJ/m^3
mean field, 300 K, Curie 750 K (rough), J=1.5: m/m0 = 0.9604
K at 300 K (no Pt moment) = -0.2885 MJ/m^3
c longer by 1%: K changes by 1.28 %
Gaussian cloud, sigma=0.04 nm: K changes by -0.0520 %
elongation delta=0.01 nm, (<z2>-<x2>)/<r2> = 2.04 %
 between sites: K changes by -2.296 %
 on site (classical estimate): 0.0756 MJ/m^3
film shape term (left out of K) = -0.6685 MJ/m^3
measured crystal anisotropy (rough input) = 7 MJ/m^3
|K dipolar| / measured = 4.5 %
OK
```
